**Out-of-plane shear in a cubic (111) film**

Principal in-plane strains that differ by $\Delta$ give a bonded cubic (111) film with a free top face an out-of-plane engineering shear of magnitude $|g\Delta|$, where $g=\sqrt2(A-1)/(A+2)$ and $A=2C_{44}/(C_{11}-C_{12})$. The program rotates the cubic stiffness symbolically and asserts the film-axis components and the compact forms of the biaxial modulus $M$ and relaxed shear modulus $G$. For 40 random stable crystals it solves the zero-traction conditions directly and asserts the predicted shear, normal strain, in-plane stresses and constant in-plane Young's modulus. A layered film minimized from its energy confirms that the shear is uniform through the thickness. Further assertions cover the reversed shear of a twin, the absence of shear in an azimuthally averaged film, and the tilt of the [111] row. For the rough constants 170, 120 and 75 GPa, the output shows $g=0.566$ and a shear of $3.4\times10^{-4}$ at $\Delta=0.06\,\%$. The in-plane Young's modulus is 134 GPa in all directions, while at $45^\circ$ from the normal it varies between 75 and 141 GPa.

## Numerical check

```python
"""Result under test: a cubic (111) film with a free top face has an isotropic
in-plane response, yet principal in-plane strains differing by Delta create
an out-of-plane engineering shear
    (gamma13, gamma23) = g*Delta*(sin 2theta, cos 2theta),
    g = sqrt(2)*(A-1)/(A+2),   A = 2*C44/(C11-C12).
Film axes: e1=[1,-1,0], e2=[1,1,-2], e3=[1,1,1], all normalized.
theta: angle of the first principal strain from e1.
C11, C12, C44: cubic stiffnesses (GPa in the numerical part).
M: biaxial modulus; G: relaxed in-plane shear modulus; E: Young's modulus.
kappa: coupling of in-plane strain to out-of-plane shear; mu: C2323.
"""
import itertools
import numpy as np
import sympy as sp
from scipy.constants import e as electron_charge

AXES = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float)
AXES /= np.linalg.norm(AXES, axis=1)[:, None]


def cubic_entries(c11, c12, c44):
    """Nonzero tensor entries, straight from the cubic Voigt matrix."""
    entries = {}
    for i in range(3):
        entries[i, i, i, i] = c11
        for j in range(3):
            if i != j:
                entries[i, i, j, j] = c12
                entries[i, j, i, j] = c44
                entries[i, j, j, i] = c44
    return entries


def rotate(tensor, rotation):
    return np.einsum('ia,jb,kc,ld,abcd->ijkl', rotation, rotation,
                     rotation, rotation, tensor, optimize=True)


def film_tensor(c11, c12, c44):
    tensor = np.zeros((3, 3, 3, 3))
    for index, value in cubic_entries(c11, c12, c44).items():
        tensor[index] = value
    return rotate(tensor, AXES)


def turn(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])


def plane_strain_input(first, second, theta):
    r = turn(theta)
    return r @ np.diag([first, second, 0.0]) @ r.T


def total_strain(in_plane, a):
    gradient = in_plane.copy()
    gradient[:, 2] += a
    return (gradient + gradient.T) / 2


def relax(tensor, in_plane, free=(0, 1, 2)):
    """Set the tractions conjugate to the free gradients to zero."""
    free = list(free)
    traction = np.einsum('ikl,kl->i', tensor[:, 2], in_plane)
    matrix = tensor[:, 2, :, 2]
    a = np.zeros(3)
    a[free] = np.linalg.solve(matrix[np.ix_(free, free)], -traction[free])
    strain = total_strain(in_plane, a)
    stress = np.einsum('ijkl,kl->ij', tensor, strain)
    return a, strain, stress


def uniaxial_strain(tensor, direction):
    """Strain produced by unit uniaxial stress along direction."""
    compliance = np.linalg.pinv(tensor.reshape(9, 9))
    return (compliance @ np.outer(direction, direction).ravel()).reshape(3, 3)


def young(tensor, direction):
    return 1 / (direction @ uniaxial_strain(tensor, direction) @ direction)


def formulas(c11, c12, c44):
    d = c11 - c12 - 2 * c44
    cp = (c11 - c12) / 2
    anis = c44 / cp
    g = np.sqrt(2) * (anis - 1) / (anis + 2)
    m = 6 * c44 * (c11 + 2 * c12) / (c11 + 2 * c12 + 4 * c44)
    shear = 3 * c44 * cp / (c44 + 2 * cp)
    e = 1 / (1 / (2 * m) + 1 / (4 * shear))
    return dict(A=anis, g=g, M=m, G=shear, E=e, blocked=c44 + d / 6,
                kappa=d / (3 * np.sqrt(2)), mu=c44 + d / 3,
                normal=-(c12 + d / 3) / (c12 + 2 * c44 + d / 3))


# Symbolic rotation of the defining Voigt entries.
s11, s12, s44 = sp.symbols('s11 s12 s44', positive=True)
rows = [[1/sp.sqrt(2), -1/sp.sqrt(2), 0],
        [1/sp.sqrt(6), 1/sp.sqrt(6), -2/sp.sqrt(6)],
        [1/sp.sqrt(3)] * 3]
symbolic_entries = cubic_entries(s11, s12, s44)


def component(label):
    i, j, k, l = [int(x) - 1 for x in label]
    return sp.simplify(sum(rows[i][p] * rows[j][q] * rows[k][r] * rows[l][s] * v
                           for (p, q, r, s), v in symbolic_entries.items()))


ds = s11 - s12 - 2*s44
kap = ds / (3*sp.sqrt(2))
expected = {
    '1123': kap, '2223': -kap, '1213': kap, '1313': s44 + ds/3,
    '2323': s44 + ds/3, '1333': 0, '2333': 0, '1323': 0,
    '1113': 0, '2213': 0, '1223': 0, '1212': s44 + ds/6,
    '1111': s12 + 2*s44 + ds/2, '2222': s12 + 2*s44 + ds/2,
    '1122': s12 + ds/6, '1133': s12 + ds/3, '2233': s12 + ds/3,
    '3333': s12 + 2*s44 + ds/3}
sym = {label: component(label) for label in expected}
for label, value in expected.items():
    assert sp.simplify(sym[label] - value) == 0
M_sym = sym['1111'] + sym['1122'] - 2*sym['1133']**2/sym['3333']
G_sym = sym['1212'] - sym['1213']**2/sym['1313']
assert sp.simplify(M_sym - 6*s44*(s11+2*s12)/(s11+2*s12+4*s44)) == 0
assert sp.simplify(G_sym - 3*s44*(s11-s12)/(2*(s11-s12+s44))) == 0

# Random stable crystals: direct traction solution against the formulas.
rng = np.random.default_rng(4)
g_values = []
for trial in range(40):
    bulk = rng.uniform(50, 200)
    cp, c44 = 10**rng.uniform(0.5, 2, 2)
    constants = (bulk + 4*cp/3, bulk - 2*cp/3, c44)
    tensor, f = film_tensor(*constants), formulas(*constants)
    first, second, theta = rng.uniform(-1, 1, 3)
    theta *= np.pi
    flat = plane_strain_input(first, second, theta)
    a, strain, stress = relax(tensor, flat)
    delta = first - second
    assert np.allclose(a[:2], f['g']*delta*np.array(
        [np.sin(2*theta), np.cos(2*theta)]), atol=1e-10)
    assert np.isclose(a[2], f['normal']*(first + second), atol=1e-10)
    mean = f['M']*(first + second)/2
    half = f['G']*delta
    predicted = plane_strain_input(mean + half, mean - half, theta)
    assert np.allclose(stress, predicted, atol=1e-8)
    equal = relax(tensor, plane_strain_input(first, first, theta))[0]
    assert np.allclose(equal[:2], 0, atol=1e-10)
    g_values.append(f['g'])
    direction = np.array([np.cos(theta), np.sin(theta), 0])
    assert np.isclose(young(tensor, direction), f['E'], rtol=1e-9)
assert min(g_values) < 0 < max(g_values)
assert -1/np.sqrt(2) < min(g_values) and max(g_values) < np.sqrt(2)

# Rough elastic constants of copper; chosen strains and geometry.
c11, c12, c44 = 170.0, 120.0, 75.0
strain_1, strain_2 = 1.0e-3, 4.0e-4
thickness_nm, width_um = 500.0, 100.0
delta = strain_1 - strain_2
tensor, f = film_tensor(c11, c12, c44), formulas(c11, c12, c44)
flat = plane_strain_input(strain_1, strain_2, 0.0)
a, strain, stress = relax(tensor, flat)
gamma = np.linalg.norm(a[:2])

# Layered film: quadratic energy is minimized without assuming uniform shear.
layers = 8
unknowns = 3*layers
unit_flat = flat / delta


def layered_energy(u):
    nodes = np.vstack([np.zeros(3), u.reshape(layers, 3)])
    energy = 0.0
    for slope in np.diff(nodes, axis=0)*layers:
        eps = total_strain(unit_flat, slope)
        energy += np.sum(eps*np.einsum('ijkl,kl->ij', tensor, eps))/(2*layers)
    return energy


basis = np.eye(unknowns)
e0 = layered_energy(np.zeros(unknowns))
plus = np.array([layered_energy(v) for v in basis])
minus = np.array([layered_energy(-v) for v in basis])
hessian = np.array([[layered_energy(v+w) - plus[i] - plus[j] + e0
                     for j, w in enumerate(basis)]
                    for i, v in enumerate(basis)])
profile = np.linalg.solve(hessian, -(plus-minus)/2).reshape(layers, 3)*delta
heights = np.arange(1, layers+1)/layers
formula_top = np.array([0, f['g']*delta, f['normal']*(strain_1+strain_2)])
assert np.allclose(profile, heights[:, None]*formula_top, atol=1e-10)

# Symmetry, twin and transversely isotropic control.
assert np.allclose(rotate(tensor, turn(2*np.pi/3)), tensor, atol=1e-9)
twin = rotate(tensor, turn(np.pi))
assert np.allclose(relax(twin, flat)[0][:2], -a[:2], atol=1e-12)
control = sum(rotate(tensor, turn(2*np.pi*k/12)) for k in range(12))/12
assert np.allclose(rotate(control, turn(0.37)), control, atol=1e-9)
control_a, _, control_stress = relax(control, flat)
assert np.allclose(control_a[:2], 0, atol=1e-12)
control_G = (control_stress[0, 0]-control_stress[1, 1])/(2*delta)
assert np.isclose(control_G, f['blocked'], rtol=1e-9)
assert np.isclose(f['blocked'] - f['G'], f['kappa']**2/f['mu'], rtol=1e-9)

# Young's modulus: constant in the plane, threefold for tilted directions.
azimuth = np.deg2rad(np.arange(0, 360, 5))
in_plane_E = np.array([young(tensor, np.array([np.cos(t), np.sin(t), 0]))
                       for t in azimuth])
tilted = [np.array([np.cos(t), np.sin(t), 1])/np.sqrt(2) for t in azimuth]
tilted_E = np.array([young(tensor, n) for n in tilted])
control_E = np.array([young(control, n) for n in tilted])
assert np.ptp(in_plane_E) < 1e-8
assert np.ptp(control_E) < 1e-8
assert np.ptp(tilted_E) > 1
assert np.allclose(tilted_E, np.roll(tilted_E, 24), atol=1e-8)
pull = uniaxial_strain(tensor, np.array([1.0, 0, 0]))
pull_ratio = 2*pull[1, 2]/pull[0, 0]
assert np.isclose(pull_ratio, f['g']*f['E']/(2*f['G']), rtol=1e-9)

# Finite deformation: the row tilts; the plane normal stays put.
deformation = np.eye(3) + flat
deformation[:, 2] += a
row = deformation @ np.array([0, 0, 1.0])
normal = np.linalg.inv(deformation).T @ np.array([0, 0, 1.0])
tilt = np.arctan2(np.linalg.norm(np.cross(row, normal)), row @ normal)
assert np.allclose(normal[:2], 0, atol=1e-14)
# The permitted difference is the neglected second order in strain.
assert np.isclose(tilt, gamma, rtol=2e-3)

# Error made by suppressing shear while leaving normal strain free.
_, blocked_strain, blocked_stress = relax(tensor, flat, free=(2,))
energy_relaxed = np.sum(stress*strain)/2
energy_blocked = np.sum(blocked_stress*blocked_strain)/2
energy_error = energy_blocked - energy_relaxed
assert np.isclose(energy_error, f['kappa']**2*delta**2/(2*f['mu']), rtol=1e-7)
blocked_traction = np.linalg.norm(blocked_stress[:2, 2])
assert np.isclose(blocked_traction, abs(f['kappa']*delta), rtol=1e-9)
energy_area = energy_error*1e9*thickness_nm*1e-9/electron_charge*1e-18


# Slip check on all {111}<110> systems.
def largest_resolved_shear(film_stress):
    crystal_stress = AXES.T @ film_stress @ AXES
    planes = [np.array(p) for p in itertools.product([1, -1], repeat=3)]
    directions = [np.array(v) for v in itertools.product([-1, 0, 1], repeat=3)
                  if np.count_nonzero(v) == 2]
    return max(abs(n @ crystal_stress @ b)/np.sqrt(6)
               for n in planes for b in directions if n @ b == 0)


rough_flow_MPa = 300.0
resolved = largest_resolved_shear(stress)*1000
resolved_flow = largest_resolved_shear(np.diag([rough_flow_MPa, rough_flow_MPa, 0]))
assert resolved < resolved_flow
rough_temperature_slope, temperature_change = 4e-4, 100.0
rough_third_order_ratio = 10.0
g_low = formulas(c11, c12-5, c44)['g']
g_high = formulas(c11, c12+5, c44)['g']
to_eV_A3 = 1e9*1e-30/electron_charge

print(f"Rough C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Principal strains: {100*strain_1:.3f}, {100*strain_2:.3f} %")
print(f"Strain difference Delta: {100*delta:.3f} %")
print(f"Film thickness: {thickness_nm:.0f} nm; width: {width_um:.0f} um")
print(f"Anisotropy ratio A: {f['A']:.3f} (dimensionless)")
print(f"D = C11-C12-2*C44: {c11-c12-2*c44:.1f} GPa")
print(f"Coupling kappa: {tensor[0,0,1,2]:.3f} GPa")
print(f"Out-of-plane shear stiffness mu: {tensor[1,2,1,2]:.3f} GPa")
print(f"Shear coefficient g: {a[1]/delta:.4f} (dimensionless)")
print(f"Out-of-plane engineering shear: {gamma:.4e} (dimensionless)")
print(f"Tilt of [111] row from plane normal: {np.rad2deg(tilt):.4f} degree")
print(f"Lateral top-face displacement: {gamma*thickness_nm:.4f} nm")
print(f"Same displacement: {10*gamma*thickness_nm:.3f} angstrom")
print(f"Normal strain: {100*strain[2,2]:.4f} %")
for angle in [0, 30, 45, 90]:
    shear = relax(tensor, plane_strain_input(strain_1, strain_2,
                                             np.deg2rad(angle)))[0]
    print(f"theta {angle} degree: gamma13, gamma23 = "
          f"{1e4*shear[0]+0:.3f}, {1e4*shear[1]+0:.3f} x 1e-4")
print(f"Biaxial modulus M: {f['M']:.2f} GPa")
print(f"Relaxed in-plane shear modulus G: {f['G']:.2f} GPa")
print(f"Blocked in-plane shear modulus: {control_G:.2f} GPa")
print(f"In-plane Young modulus: {in_plane_E.mean():.2f} GPa")
print(f"Its directional spread: {np.ptp(in_plane_E):.1e} GPa")
print(f"Young modulus at 45 degree tilt, min: {tilted_E.min():.2f} GPa")
print(f"Young modulus at 45 degree tilt, max: {tilted_E.max():.2f} GPa")
print(f"Shear / axial strain in uniaxial pull: {pull_ratio:.4f} (dimensionless)")
print(f"Principal stress 1: {1000*stress[0,0]:.2f} MPa")
print(f"Same stress 1: {stress[0,0]*to_eV_A3:.4e} eV/angstrom^3")
print(f"Principal stress 2: {1000*stress[1,1]:.2f} MPa")
print(f"Stress difference, relaxed: {1000*(stress[0,0]-stress[1,1]):.2f} MPa")
print("Stress difference, shear blocked: "
      f"{1000*(blocked_stress[0,0]-blocked_stress[1,1]):.2f} MPa")
print(f"Traction if shear is blocked: {1000*blocked_traction:.2f} MPa")
print(f"Excess energy if shear is blocked: {energy_area:.5f} eV/nm^2")
print(f"Twin-constraint upper stiffness error: {100*(control_G/f['G']-1):.1f} %")
print(f"g for C12 lower / higher by 5 GPa: {g_low:.4f} / {g_high:.4f}")
print(f"Largest resolved slip stress: {resolved:.1f} MPa")
print(f"Rough equibiaxial flow stress of a polycrystalline film: {rough_flow_MPa:.0f} MPa")
print(f"Resolved slip stress at that flow stress: {resolved_flow:.1f} MPa")
print(f"Rough stiffness loss per kelvin: {100*rough_temperature_slope:.2f} %/K")
print(f"Rough stiffness loss over {temperature_change:.0f} K: "
      f"{100*rough_temperature_slope*temperature_change:.1f} %")
print(f"Rough third-/second-order stiffness ratio: {rough_third_order_ratio:.0f}")
print(f"Rough nonlinear elastic correction: {100*rough_third_order_ratio*strain_1:.1f} %")
print(f"Width fraction within one thickness of an edge: {100*2*thickness_nm/(1000*width_um):.1f} %")
print("OK")
```

Printed output:

```
Rough C11, C12, C44: 170, 120, 75 GPa
Principal strains: 0.100, 0.040 %
Strain difference Delta: 0.060 %
Film thickness: 500 nm; width: 100 um
Anisotropy ratio A: 3.000 (dimensionless)
D = C11-C12-2*C44: -100.0 GPa
Coupling kappa: -23.570 GPa
Out-of-plane shear stiffness mu: 41.667 GPa
Shear coefficient g: 0.5657 (dimensionless)
Out-of-plane engineering shear: 3.3941e-04 (dimensionless)
Tilt of [111] row from plane normal: 0.0195 degree
Lateral top-face displacement: 0.1697 nm
Same displacement: 1.697 angstrom
Normal strain: -0.0513 %
theta 0 degree: gamma13, gamma23 = 0.000, 3.394 x 1e-4
theta 30 degree: gamma13, gamma23 = 2.939, 1.697 x 1e-4
theta 45 degree: gamma13, gamma23 = 3.394, 0.000 x 1e-4
theta 90 degree: gamma13, gamma23 = 0.000, -3.394 x 1e-4
Biaxial modulus M: 259.86 GPa
Relaxed in-plane shear modulus G: 45.00 GPa
Blocked in-plane shear modulus: 58.33 GPa
In-plane Young modulus: 133.70 GPa
Its directional spread: 2.6e-13 GPa
Young modulus at 45 degree tilt, min: 74.63 GPa
Young modulus at 45 degree tilt, max: 140.55 GPa
Shear / axial strain in uniaxial pull: 0.8403 (dimensionless)
Principal stress 1: 208.90 MPa
Same stress 1: 1.3039e-03 eV/angstrom^3
Principal stress 2: 154.90 MPa
Stress difference, relaxed: 54.00 MPa
Stress difference, shear blocked: 70.00 MPa
Traction if shear is blocked: 14.14 MPa
Excess energy if shear is blocked: 0.00749 eV/nm^2
Twin-constraint upper stiffness error: 29.6 %
g for C12 lower / higher by 5 GPa: 0.5167 / 0.6187
Largest resolved slip stress: 64.2 MPa
Rough equibiaxial flow stress of a polycrystalline film: 300 MPa
Resolved slip stress at that flow stress: 81.6 MPa
Rough stiffness loss per kelvin: 0.04 %/K
Rough stiffness loss over 100 K: 4.0 %
Rough third-/second-order stiffness ratio: 10
Rough nonlinear elastic correction: 1.0 %
Width fraction within one thickness of an edge: 1.0 %
OK
```
